# The empty-layer assumption in the edge field of a pad diode

**Lecturer:** The model diode has a thin p⁺ pad with a straight edge, occupying $x<0$ at height $y=d$ above a plane n⁺ back contact at $y=0$. The potential $\phi$ is zero on the back contact and $-V$ on the pad, with $V>0$ including the built-in voltage. The permittivity is $\varepsilon$ everywhere, and the space above $y=d$ carries no charge. If the layer $0<y<d$ is also free of charge, Maxwell's map solves the problem:

$$z=x+iy=\frac d\pi\,(1+w+e^w),\qquad w=u+iv,\qquad \phi=-\frac{Vv}{\pi},\qquad 0\le v\le\pi .$$

Since $|dz/dw|=(d/\pi)|1+e^w|$, the field is

$$|E|=\frac{V/d}{|1+e^w|},\qquad |1+e^w|^2=1+2e^u\cos v+e^{2u}.$$

On a level $v>\pi/2$ other than the pad itself, the minimum of the last expression is $\sin^2v$, at $e^u=-\cos v$. The field there peaks at $1/\sin v$ times $V/d$. For $v\le\pi/2$ it never exceeds $V/d$, and the limiting level $v=\pi/2$ is the Rogowski contour.

**Student:** And on the pad the peak is infinite?

**Lecturer:** At its edge, $w=i\pi$. Expanding the map there gives $|1+e^w|\approx\sqrt{2\pi r/d}$ at distance $r$ from the edge, so

$$|E|\approx\frac Vd\sqrt{\frac{d}{2\pi r}} .$$

**Student:** But the layer of a pad diode is doped. Depletion removes the electrons and leaves the donors.

**Lecturer:** That is the assumption to test. It enters when $\phi$ is set proportional to $v$: the imaginary part of an analytic function obeys Laplace's equation, whereas a uniform donor density $N$ requires $\nabla^2\phi=-qN/\varepsilon$ in the layer.

**Student:** Then the map is useless.

**Lecturer:** It still supplies the harmonic part. Let $\eta=y/d$ and

$$V_{\rm dep}=\frac{qNd^2}{2\varepsilon},\qquad s=\frac{V_{\rm dep}}V,\qquad P=V_{\rm dep}\,p(\eta),\qquad p=\begin{cases}2\eta-\eta^2,&0\le\eta\le1\\ 1,&\eta>1.\end{cases}$$

$P$ satisfies Poisson's equation in the layer and Laplace's equation above it. Its value and slope are continuous at $y=d$. It is zero on the back contact and $V_{\rm dep}$ on the pad. With every donor in the layer uncompensated, the bounded solution is therefore

$$\phi_{\rm full}=-(V+V_{\rm dep})\frac v\pi+P(y).$$

**Student:** Why plus $V_{\rm dep}$? The donors are positive and the pad is negative.

**Lecturer:** $P$ raises the pad by $V_{\rm dep}$, so the harmonic part must lower it by $V+V_{\rm dep}$. Deep under the pad $v=\pi\eta$, and the upward field is

$$E_y=\frac{V+V_{\rm dep}}d-\frac{2V_{\rm dep}}d(1-\eta).$$

It rises from $(V-V_{\rm dep})/d$ at the back contact to $(V+V_{\rm dep})/d$ at the pad. At the edge, $P'(d)=0$, so $P$ adds nothing to the divergent term:

$$|E|\approx(1+s)\,\frac Vd\sqrt{\frac d{2\pi r}} .$$

**Student:** I don't accept that yet. Far outside the pad, $v$ tends to zero inside the layer, and your potential becomes $P(y)>0$. Electrons from the back contact would flow in and neutralise those donors.

**Lecturer:** They would. So we bound what they change. In the depletion approximation, electrons compensate donors where $\phi=0$, and $\phi<0$ in the depleted part. Restoring the missing positive charge raises the potential everywhere between the electrodes. Every compensated donor therefore lies where $\phi_{\rm full}\ge0$, that is, where

$$v\le\pi\,\frac{s}{1+s}\,p(\eta).$$

**Student:** That locates them. How much do they matter at the edge?

**Lecturer:** The divergent term is proportional to $g=-\partial\phi/\partial v$ at $w=i\pi$, and $g=V/\pi$ for the empty layer. In the $w$ strip, a charge contributes to $g$ with the Poisson kernel of that boundary point,

$$K=\frac{\sin v}{2\pi(\cosh u+\cos v)} .$$

An area element brings the factor $|dz/dw|^2=(d/\pi)^2\,2e^u(\cosh u+\cos v)$. The bracket cancels, and

$$K\left|\frac{dz}{dw}\right|^2=\frac{d^2}{\pi^3}\,e^u\sin v .$$

The map also gives $e^u\sin v=\pi\eta-v$. At fixed $v$ this means $e^u\sin v\,du=\pi\,d\eta$, so the donors contribute

$$g_N=\frac{2V_{\rm dep}}{\pi^2}\iint d\eta\,dv .$$

**Student:** So each donor's influence is just an area in the $(\eta,v)$ plane?

**Lecturer:** Yes. The whole layer is the triangle $0<v<\pi\eta$, $0<\eta<1$, of area $\pi/2$. That gives $g_N=V_{\rm dep}/\pi$, which reproduces the factor $1+s$ by a second route. For $s<1$ the region that can be neutral lies inside the triangle, and its area is

$$\pi\frac s{1+s}\int_0^1(2\eta-\eta^2)\,d\eta=\frac{2\pi s}{3(1+s)} .$$

Removing all of it lowers $g$ by $4s^2/[3(1+s)]$ in units of $V/\pi$. If $C$ is the factor multiplying the divergent term of the empty layer, then

$$1+s-\frac{4s^2}{3(1+s)}\;\le\;C\;\le\;1+s .$$

The first correction is $+s$, and the returning electrons enter at order $s^2$.

**Student:** Put numbers in. Strong overdepletion might make all this invisible.

**Lecturer:** Take an assumed layer thickness of 300 µm, an assumed donor density of 5 × 10¹¹ cm⁻³ and an assumed total voltage of 500 V. The static dielectric constant of silicon is 11.7 at 300 K (compiled value, Ioffe Institute).

| Quantity | Value |
|---|---|
| $V_{\rm dep}$ | 34.8 V |
| First correction $s$ | 6.96 % |
| Largest reduction by returning electrons | 0.604 % |
| Range of $C$ | 1.064 to 1.070 |

The percentages refer to the divergent term of the empty layer.

**Student:** And as a field?

**Lecturer:** At $r=$ 1 µm, the divergent term is 115 kV/cm for the empty layer. With the donors it lies between 122.5 and 123.2 kV/cm.

**Student:** So the empty-layer formula errs on the low side, even though $V_{\rm dep}$ is less than a tenth of $V$.

**Lecturer:** For this model, yes. The donors leave the $r^{-1/2}$ law intact and increase its coefficient. At fixed $N$ and $d$, the relative correction $s$ falls as $1/V$. The added field does not: to first order it is

$$\Delta|E|\approx\frac{V_{\rm dep}}d\sqrt{\frac d{2\pi r}},$$

which is independent of the bias. Raising the voltage makes the donors' share smaller without removing their contribution.